# Does a Nosé-Hoover Run Sample a Harmonic Reference Crystal Canonically?: a numerical check

```python
"""Nose-Hoover dynamics of a harmonic oscillator: invariant but not ergodic.

Result under test: the canonical density is invariant, yet time averages depend
on the start. Reduced variables: q = x/sigma, p = momentum/sqrt(m kT),
z = friction/omega, time in 1/omega, energy in kT, a = omega*tau.
    q' = p,  p' = -q - z p,  z' = (p^2 - 1)/a^2
For a slow thermostat C = E - ln E + a^2 z^2/2 is nearly conserved, with
E = (q^2+p^2)/2, and <q^4> = 1.5 <E^2> on the orbit of given C (canonical: 3).
For N equal oscillators sharing one thermostat, <p_i^2> is one common quadratic
form of the starting values (q_i, p_i), so equipartition generally fails.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------- model parameters (rough regime of Pb in PbTe) ----------
mass_u, freq_THz, temp_K, tau_ps = 207.0, 1.5, 300.0, 0.5
g_quartic = 2.0e4                                  # eV/nm^4, model value
mass = mass_u * const.atomic_mass
omega = 2 * math.pi * freq_THz * 1e12
kT_J = const.k * temp_K
kT_meV = kT_J / const.e * 1e3
sigma_nm = math.sqrt(kT_J / (mass * omega**2)) * 1e9
a_main = omega * tau_ps * 1e-12
unit_meV = g_quartic * sigma_nm**4 * 1e3           # g sigma^4
kappa = unit_meV / kT_meV

# ---------- the canonical density is stationary ----------
q_, p_, z_, a_ = sp.symbols("q p z a", positive=True)
rho = sp.exp(-(q_**2 + p_**2 + a_**2 * z_**2) / 2)
flow = (p_, -q_ - z_ * p_, (p_**2 - 1) / a_**2)
divergence = sum(sp.diff(rho * v, s) for v, s in zip(flow, (q_, p_, z_)))
assert sp.simplify(divergence / rho) == 0


def smooth_mean(values):
    """Time average with a smooth window that vanishes at both ends."""
    n = len(values)
    s = (np.arange(n) + 0.5) / n
    w = np.exp(-1.0 / (s * (1 - s)))
    return np.tensordot(w / w.sum(), values, axes=(0, 0))


def run_single(E0, a, quartic=0.0, periods=150, dt=0.05):
    """RK4 run from rest at q = sqrt(2 E0); returns columns q, p, z."""
    q, p, z, eta = math.sqrt(2 * E0), 0.0, 0.0, 0.0
    ia2, h, k4 = 1 / a**2, dt / 2, 4 * quartic
    steps = int(periods * 2 * math.pi * a / dt)
    rows = []

    def rate(q, p, z):
        return p, -q - k4 * q * q * q - z * p, (p * p - 1) * ia2

    def extended_energy():
        return (q*q + p*p + (a*z)**2) / 2 + quartic * q**4 + eta

    start = extended_energy()
    for _ in range(steps):
        rows.append((q, p, z))
        q1, p1, z1 = rate(q, p, z)
        q2, p2, z2 = rate(q + h*q1, p + h*p1, z + h*z1)
        q3, p3, z3 = rate(q + h*q2, p + h*p2, z + h*z2)
        q4, p4, z4 = rate(q + dt*q3, p + dt*p3, z + dt*z3)
        eta += dt * (z + dt * (z1 + z2 + z3) / 6)
        q += dt * (q1 + 2*q2 + 2*q3 + q4) / 6
        p += dt * (p1 + 2*p2 + 2*p3 + p4) / 6
        z += dt * (z1 + 2*z2 + 2*z3 + z4) / 6
    assert abs(extended_energy() - start) < 2e-3   # integration accuracy
    return np.array(rows)


def slow_orbit(C):
    """Period/(2 pi tau) and <E^2> of the averaged motion, by quadrature."""
    def f(u):
        return math.exp(u) - u - C
    lo, hi = brentq(f, -C - 1, 0), brentq(f, 0, math.log(C) + 2)
    n = 400
    theta = (np.arange(n) + 0.5) * math.pi / n - math.pi / 2
    u = (lo + hi) / 2 + (hi - lo) / 2 * np.sin(theta)
    speed = np.sqrt(2 * (C - np.exp(u) + u))
    dtime = (hi - lo) / 2 * np.cos(theta) / speed * math.pi / n
    return dtime.sum() / math.pi, (dtime * np.exp(2*u)).sum() / dtime.sum()


print(f"mass {mass_u:.0f} u, frequency {freq_THz} THz, T {temp_K:.0f} K")
print(f"thermostat time {tau_ps} ps, omega*tau = {a_main:.3f}")
print(f"kT = {kT_meV:.3f} meV, sigma = {sigma_nm:.5f} nm")
print(f"g = {g_quartic:.0f} eV/nm^4, g sigma^4 = {unit_meV:.4f} meV")
print(f"canonical g<x^4> = {3*unit_meV:.3f} meV")

# ---------- three starts of one oscillator ----------
q4_run, C_range = {}, {}
for E0 in (1.0, 3.0, 6.0):
    q, p, z = run_single(E0, a_main).T
    E = (q*q + p*p) / 2
    C = E - np.log(E) + (a_main * z)**2 / 2
    p2, q2, q4 = (smooth_mean(v) for v in (p**2, q**2, q**4))
    heat = smooth_mean(E**2) - smooth_mean(E)**2
    virial = 1 + smooth_mean(q**2 * (p**2 - 1)) / (2 * a_main**2)
    half = len(q) // 2
    first, second = smooth_mean(q[:half]**4), smooth_mean(q[half:]**4)
    assert abs(p2 - 1) < 1e-4 and abs(q2 - virial) < 1e-4
    assert abs(first - second) < 5e-3 * q4         # no drift to 3
    q4_run[E0], C_range[E0] = q4, (C.min(), C.max())
    E2_slow = 1.0 if E0 == 1 else slow_orbit(E0 - math.log(E0))[1]
    print(f"start {E0:.0f} kT: x0 = {math.sqrt(2*E0)*sigma_nm:.5f} nm, "
          f"C from {C.min():.3f} to {C.max():.3f}")
    print(f"  <p^2> = {p2:.5f}, <q^2> = {q2:.4f}, <q^4> = {q4:.3f}, "
          f"slow theory {1.5*E2_slow:.3f}")
    print(f"  halves <q^4>: {first:.4f}, {second:.4f}; "
          f"heat capacity {heat:.3f} k_B")
    print(f"  g<x^4> = {q4*unit_meV:.3f} meV, "
          f"error {(q4-3)*unit_meV:+.3f} meV")
assert abs(q4_run[1.0] / 1.5 - 1) < 0.06
assert q4_run[1.0] < 2 and q4_run[6.0] > 4
assert C_range[1.0][1] < C_range[6.0][0]           # separate regions

# ---------- averaged theory against the full motion ----------
C6 = 6 - math.log(6)
period6, E2_6 = slow_orbit(C6)
theory_error = {}
for a in (10.0, 40.0):
    q, p, z = run_single(6.0, a, periods=40).T
    theory_error[a] = abs(smooth_mean(q**4) / (1.5 * E2_6) - 1)
    print(f"omega*tau = {a:.0f}: slow-theory error of <q^4> "
          f"{100*theory_error[a]:.3f} %")
assert theory_error[40.0] < 0.01
assert theory_error[40.0] < theory_error[10.0] / 4
angle = np.unwrap(np.arctan2(40 * z, np.log((q*q + p*p) / 2)))
angle = np.abs(angle - angle[0])
turns = int(angle.max() / (2 * math.pi))
period_full = (np.argmax(angle >= 2*math.pi*turns) * 0.05
               / turns / (2 * math.pi * 40))
assert abs(period_full / period6 - 1) < 0.01
small_c = 0.05
twist = (slow_orbit(1 + small_c)[0] - 1) / small_c
assert abs(twist * 12 - 1) < 0.02
periods_C = [slow_orbit(1 + c)[0] for c in (0.1, 0.5, 1, 2, 4, 6)]
assert np.all(np.diff(periods_C) > 0)
print(f"slow period/(2 pi tau), C = {C6:.3f}: theory {period6:.4f}, "
      f"full motion {period_full:.4f}")
print(f"period slope in C near 1: {twist:.5f} (1/12 = {1/12:.5f})")


def rk4_step(rate, y, dt):
    k1 = rate(y)
    k2 = rate(y + dt / 2 * k1)
    k3 = rate(y + dt / 2 * k2)
    k4 = rate(y + dt * k3)
    return y + dt / 6 * (k1 + 2 * (k2 + k3) + k4)


# ---------- many starts drawn from the canonical density ----------
rng = np.random.default_rng(12)
n_runs, dt, n_half = 1000, 0.06, 10000
state = rng.standard_normal((3, n_runs))
state[2] /= a_main


def rate_many(y):
    out = np.empty_like(y)
    out[0] = y[1]
    out[1] = -y[0] - y[2] * y[1]
    out[2] = (y[1]**2 - 1) / a_main**2
    return out


window = np.sin(math.pi * (np.arange(n_half) + 0.5) / n_half)**2
window /= window.sum()
halves = np.zeros((2, n_runs))
for part in range(2):
    for w in window:
        halves[part] += w * (state[0]**2)**2
        state = rk4_step(rate_many, state, dt)
per_run = halves.mean(axis=0)
mean_runs, spread = per_run.mean(), per_run.std(ddof=1)
error_runs = spread / math.sqrt(n_runs)
memory = np.corrcoef(halves)[0, 1]
assert abs(mean_runs - 3) < 4 * error_runs
assert memory > 0.9 and spread > 0.5
run_ps = 2 * n_half * dt / omega * 1e12
print(f"{n_runs} canonical starts, {run_ps:.0f} ps each: mean <q^4> = "
      f"{mean_runs:.3f} +/- {error_runs:.3f}")
print(f"  run-to-run spread {spread:.3f}, correlation of halves {memory:.4f}")
print(f"  runs off by over 20 %: {100*np.mean(abs(per_run/3-1)>0.2):.1f} %")

# ---------- reference crystal: 12 coordinates, one thermostat ----------
N, n_steps = 12, 20000
start = rng.standard_normal((2, N))


def run_crystal(freq):
    """freq: frequencies relative to omega. Returns <p_i^2>, final q, p."""
    y = np.concatenate([start[0] / freq, start[1], [0.0]])
    f2 = freq**2

    def rate(y):
        out = np.empty_like(y)
        p = y[N:2*N]
        out[:N] = p
        out[N:2*N] = -f2 * y[:N] - y[-1] * p
        out[-1] = (p.dot(p) / N - 1) / a_main**2
        return out

    p2 = np.empty((n_steps, N))
    for i in range(n_steps):
        p2[i] = y[N:2*N]**2
        y = rk4_step(rate, y, dt)
    return smooth_mean(p2), y[:N], y[N:2*N]


def area_ratio(q, p):
    return (q[0]*p[1] - q[1]*p[0]) / (q[2]*p[3] - q[3]*p[2])


temps, q_end, p_end = run_crystal(np.ones(N))
ratio0, ratio1 = area_ratio(*start), area_ratio(q_end, p_end)
assert abs(ratio1 / ratio0 - 1) < 1e-6
form = np.array([start[0]**2, 2 * start[0] * start[1], start[1]**2]).T
G = np.linalg.lstsq(form[:6], temps[:6], rcond=None)[0]
prediction_error = np.max(np.abs(form[6:] @ G - temps[6:]))
assert prediction_error < 1e-6                     # six unseen coordinates
assert abs(temps.mean() - 1) < 1e-3 and temps.max() > 1.5 * temps.min()
print(f"crystal, {N} coordinates, {n_steps*dt/omega*1e12:.0f} ps: mean "
      f"{temps.mean()*temp_K:.2f} K")
print(f"  coldest {temps.min()*temp_K:.1f} K, "
      f"hottest {temps.max()*temp_K:.1f} K")
print(f"  area ratio at start {ratio0:.6f}, at end {ratio1:.6f}")
print(f"  common form G11, G12, G22 = {G[0]:.4f}, {G[1]:.4f}, {G[2]:.4f}")
print(f"  largest error on unseen coordinates {prediction_error:.1e}")
temps_spread = run_crystal(np.linspace(0.8, 1.2, N))[0]
assert abs(temps_spread.mean() - 1) < 1e-3
print(f"  with +/-20 % frequency spread: {temps_spread.min()*temp_K:.1f} K "
      f"to {temps_spread.max()*temp_K:.1f} K")

# ---------- Langevin dynamics forgets the start ----------
step, friction, copies = 0.1, 1 / a_main, 500
keep = math.exp(-friction * step)
kick = math.sqrt(1 - keep**2)
for E0 in (1.0, 6.0):
    q, p = np.full(copies, math.sqrt(2 * E0)), np.zeros(copies)
    total = np.zeros(copies)
    for i in range(5000):
        p = p - step / 2 * q
        q = q + step / 2 * p
        p = keep * p + kick * rng.standard_normal(copies)
        q = q + step / 2 * p
        p = p - step / 2 * q
        if i >= 1000:
            total += (q * q)**2 / 4000
    mean, err = total.mean(), total.std(ddof=1) / math.sqrt(copies)
    assert abs(mean - 3) < 4.5 * err
    print(f"Langevin from {E0:.0f} kT: <q^4> = {mean:.3f} +/- {err:.3f}")

# ---------- sizes of neglected effects ----------
weight = [quad(lambda q: q**n * math.exp(-q*q/2 - kappa*q**4), -12, 12)[0]
          for n in (0, 4)]
F_classical = -kT_meV * math.log(weight[0] / math.sqrt(2 * math.pi))
y = const.hbar * omega / kT_J
F_quantum = kT_meV * math.log(2 * math.sinh(y / 2) / y)
q4_quantum = 3 * (y / 2 / math.tanh(y / 2))**2
print(f"all-order classical quartic free energy {F_classical:.3f} meV")
print(f"hbar omega/kT = {y:.4f}, quantum shift of harmonic F "
      f"{F_quantum:.4f} meV")
print(f"quantum g<x^4> = {q4_quantum*unit_meV:.4f} meV")
print(f"quartic force on: canonical g<x^4> = "
      f"{weight[1]/weight[0]*unit_meV:.3f} meV")
for E0 in (1.0, 6.0):
    q = run_single(E0, a_main, quartic=kappa)[:, 0]
    print(f"  Nose-Hoover from x0 = {math.sqrt(2*E0)*sigma_nm:.5f} nm: "
          f"{smooth_mean(q**4)*unit_meV:.3f} meV")

print("checks complete")
```

Running it gives:

```
mass 207 u, frequency 1.5 THz, T 300 K
thermostat time 0.5 ps, omega*tau = 4.712
kT = 25.852 meV, sigma = 0.01165 nm
g = 20000 eV/nm^4, g sigma^4 = 0.3681 meV
canonical g<x^4> = 1.104 meV
start 1 kT: x0 = 0.01647 nm, C from 1.000 to 1.007
  <p^2> = 1.00000, <q^2> = 0.9888, <q^4> = 1.464, slow theory 1.500
  halves <q^4>: 1.4640, 1.4640; heat capacity 0.000 k_B
  g<x^4> = 0.539 meV, error -0.565 meV
start 3 kT: x0 = 0.02853 nm, C from 1.789 to 2.082
  <p^2> = 1.00000, <q^2> = 0.9987, <q^4> = 2.822, slow theory 2.804
  halves <q^4>: 2.8217, 2.8217; heat capacity 0.890 k_B
  g<x^4> = 1.039 meV, error -0.066 meV
start 6 kT: x0 = 0.04035 nm, C from 4.005 to 4.566
  <p^2> = 1.00000, <q^2> = 1.0219, <q^4> = 6.018, slow theory 5.800
  halves <q^4>: 6.0179, 6.0177; heat capacity 2.943 k_B
  g<x^4> = 2.215 meV, error +1.111 meV
omega*tau = 10: slow-theory error of <q^4> 0.813 %
omega*tau = 40: slow-theory error of <q^4> 0.050 %
slow period/(2 pi tau), C = 4.208: theory 1.2714, full motion 1.2715
period slope in C near 1: 0.08342 (1/12 = 0.08333)
1000 canonical starts, 127 ps each: mean <q^4> = 2.967 +/- 0.044
  run-to-run spread 1.400, correlation of halves 1.0000
  runs off by over 20 %: 69.1 %
crystal, 12 coordinates, 127 ps: mean 300.00 K
  coldest 35.1 K, hottest 889.5 K
  area ratio at start -0.627418, at end -0.627418
  common form G11, G12, G22 = 0.2464, 0.0132, 0.4602
  largest error on unseen coordinates 1.2e-14
  with +/-20 % frequency spread: 40.2 K to 1111.1 K
Langevin from 1 kT: <q^4> = 3.037 +/- 0.045
Langevin from 6 kT: <q^4> = 2.954 +/- 0.046
all-order classical quartic free energy 0.925 meV
hbar omega/kT = 0.2400, quantum shift of harmonic F 0.0620 meV
quantum g<x^4> = 1.1148 meV
quartic force on: canonical g<x^4> = 0.794 meV
  Nose-Hoover from x0 = 0.01647 nm: 0.467 meV
  Nose-Hoover from x0 = 0.04035 nm: 1.672 meV
checks complete
```
